# Does the Blech Product Make Every Interconnect Segment Immortal?: test program

```python
"""
Result under test: two equal metal segments in series, each below the Blech
product of an isolated segment, can still nucleate a void when atoms pass
freely through their joint. The steady peak tension rise is G*L for the pair
and G*L/2 for an isolated segment, where G = e*Z*rho*j/Omega.

Symbols: j current density, positive when electrons flow towards +x;
L segment length; Z magnitude of the effective charge number; rho resistivity;
Omega atomic volume; B effective modulus (stress change = -B * fractional
atom excess); D effective atomic diffusivity; tension is positive.

Numerical test: atoms hop between cells with forward and backward rates set
by the electron-wind work and the chemical potential -Omega*stress. The closed
formulas are compared with the outcome of that hopping model. Both share the
wind force, the stress potential and atom conservation, and the model is close
to a discrete form of the same equation. The comparison therefore tests the
solution of that equation, not the physical assumptions behind it.
All material parameters are rough typical values for a passivated Al line.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

MPA = 1e6
UM = 1e-6
YEAR = const.Julian_year

temperature = 373.0            # K
Z = 4.0
rho = 3.5e-8                   # ohm m
omega = 1.66e-29               # m^3
B = 20e9                       # Pa
D = 1e-18                      # m^2/s
j = 5e9                        # A/m^2
L = 50 * UM
initial = 100 * MPA
threshold = 400 * MPA
line_thickness = 0.5 * UM
oxide_thickness = 1.0 * UM
oxide_conductivity = 1.3       # W/(m K)
expansion_mismatch = 2.0e-5    # 1/K, linear, metal minus substrate
cold_temperature = 300.0       # K

kT = const.k * temperature
cells_per_segment = 50
h = L / cells_per_segment


def wind_force(current_density):
    return const.e * Z * rho * current_density


def simulate(j1, j2, duration, joint_open=True, stress_feedback=False,
             void_at_start=False, stop_at_threshold=False, times=None):
    """Hopping model of two segments; returns the solver result."""
    m = cells_per_segment
    cell_force = np.repeat([wind_force(j1), wind_force(j2)], m)
    face_force = 0.5 * (cell_force[1:] + cell_force[:-1])
    passable = np.ones(2 * m - 1)
    if not joint_open:
        passable[m - 1] = 0.0
    attempt = D / h**2

    def rate(t, excess):
        stress = initial - B * excess
        work = face_force * h + omega * np.diff(stress)
        forward = np.exp(work / (2 * kT))
        net = attempt * passable * (forward - 1 / forward)
        if stress_feedback:
            face_stress = 0.5 * (stress[1:] + stress[:-1])
            net = net * np.exp(omega * (face_stress - initial) / kT)
        wall = 0.0
        if void_at_start:      # stress-free void surface half a cell away
            half_work = cell_force[0] * h / 2 + omega * stress[0]
            wall = 4 * attempt * np.sinh(half_work / (2 * kT))
        flux = np.concatenate(([wall], net, [0.0]))
        return flux[:-1] - flux[1:]

    def reaches_threshold(t, excess):
        return (end_stresses(excess)[0] - threshold) / MPA
    reaches_threshold.terminal = True
    reaches_threshold.direction = 1

    result = solve_ivp(rate, (0, duration), np.zeros(2 * m), method="BDF",
                       rtol=1e-8, atol=1e-11, t_eval=times,
                       events=reaches_threshold if stop_at_threshold else None)
    assert result.success
    return result


def end_stresses(excess):
    """Stress at both ends of segment 1, then of segment 2 (extrapolated)."""
    stress = initial - B * np.asarray(excess)
    weights = np.array([15.0, -10.0, 3.0]) / 8
    ends = []
    for part in np.split(stress, 2):
        ends.append(weights @ part[:3])
        ends.append(weights @ part[::-1][:3])
    return np.array(ends)


def cathode_rise(t, length, gradient):
    """Series solution for the tension rise at the cathode of a blocked line."""
    n = np.arange(1, 400, 2)
    decay = np.exp(-n**2 * np.pi**2 * kappa * t / length**2)
    return gradient * length * (0.5 - 4 / np.pi**2 * np.sum(decay / n**2))


# Closed formulas
G = wind_force(j) / omega
kappa = D * B * omega / kT
margin = threshold - initial
blech_critical = 2 * omega * margin / (const.e * Z * rho)
j_critical = blech_critical / L
pair_time = (2 * L)**2 / kappa
long_time = 10 * pair_time

# Steady states for several current patterns with an open joint
steady = {}
patterns = {"aiding": (1, 1), "opposed": (1, -1), "idle downstream": (1, 0),
            "idle upstream": (0, 1), "unequal": (1, 0.4)}
for name, (a, b) in patterns.items():
    ends = end_stresses(simulate(a * j, b * j, long_time).y[:, -1])
    g1, g2 = a * G, b * G
    first = initial + (3 * g1 + g2) * L / 4
    joint = initial + (g2 - g1) * L / 4
    last = initial - (g1 + 3 * g2) * L / 4
    assert np.allclose(ends, [first, joint, joint, last],
                       rtol=0, atol=0.05 * MPA), name
    steady[name] = ends

# A sealed joint makes each segment an isolated one
sealed = end_stresses(simulate(j, j, long_time, joint_open=False).y[:, -1])
half = G * L / 2
assert np.allclose(sealed, initial + np.array([half, -half, half, -half]),
                   rtol=0, atol=0.05 * MPA)

# The verdict of the example
assert j * L < blech_critical
assert sealed.max() < threshold < steady["aiding"].max()

# Both critical products, approached from below and above
for is_open, centre in ((True, 0.5), (False, 1.0)):
    peaks = [end_stresses(simulate(f * centre * j_critical,
                                   f * centre * j_critical, long_time,
                                   joint_open=is_open).y[:, -1]).max()
             for f in (0.98, 1.02)]
    assert peaks[0] < threshold < peaks[1]

# Tension histories: hopping model against the series solution
years = np.array([0.05, 0.2, 0.5, 1.0, 2.0, 5.0])
pair_run = simulate(j, j, years[-1] * YEAR, times=years * YEAR)
lone_run = simulate(j, j, years[-1] * YEAR, joint_open=False,
                    times=years * YEAR)
pair_history = np.array([end_stresses(c)[0] for c in pair_run.y.T])
lone_history = np.array([end_stresses(c)[0] for c in lone_run.y.T])
for i, t in enumerate(years * YEAR):
    # tolerance covers the error of one-micrometre cells at early times
    assert abs(pair_history[i] - initial - cathode_rise(t, 2 * L, G)) < 0.3 * MPA
    assert abs(lone_history[i] - initial - cathode_rise(t, L, G)) < 0.3 * MPA

# Nucleation time
event_run = simulate(j, j, long_time, stop_at_threshold=True)
assert len(event_run.t_events[0]) == 1
t_hopping = event_run.t_events[0][0]
t_series = brentq(lambda t: cathode_rise(t, 2 * L, G) - margin,
                  1e-3 * pair_time, 5 * pair_time)
assert abs(t_hopping / t_series - 1) < 0.01
lone_event = simulate(j, j, long_time, joint_open=False, stop_at_threshold=True)
assert len(lone_event.t_events[0]) == 0

# Neglected effect: diffusivity that grows with tension
feedback_end = end_stresses(
    simulate(j, j, long_time, stress_feedback=True).y[:, -1])
assert np.allclose(feedback_end, steady["aiding"], rtol=0, atol=0.1 * MPA)
feedback_event = simulate(j, j, long_time, stress_feedback=True,
                          stop_at_threshold=True)
assert len(feedback_event.t_events[0]) == 1
t_feedback = feedback_event.t_events[0][0]
feedback_factor = np.exp(omega * G * L / kT)

# Neglected effect: growth of the void after nucleation, until it saturates
# (small-strain estimate: the shortening of the metal, left out here, would make
# the void about 4% smaller)
void_run = simulate(j, j, 2 * long_time, void_at_start=True).y[:, -1]
void_length = h * void_run.sum()
void_formula = initial * 2 * L / B + G * (2 * L)**2 / (2 * B)
assert abs(void_length / void_formula - 1) < 1e-3
void_far_end = end_stresses(void_run)[-1]
assert abs(void_far_end + 2 * G * L) < 0.1 * MPA

# Neglected effects: Joule heating and cooling to the off state
heating = rho * j**2 * line_thickness * oxide_thickness / oxide_conductivity
thermal_slope = 3 * expansion_mismatch * B
cooling_tension = thermal_slope * (temperature - cold_temperature)
assert sealed.max() + cooling_tension < threshold
assert thermal_slope * heating < 0.01 * margin

# Range of Z for which the pair nucleates and the isolated segment does not,
# for a line kept at the operating temperature (cooling tension left out)
Z_low = Z * margin / (G * L)
Z_high = 2 * Z_low
assert Z_low < Z < Z_high

A_PER_CM = 100.0
print("INPUTS (rough typical values, passivated Al line)")
print(f"temperature: {temperature:.0f} K")
print(f"effective charge number Z: {Z:.1f}")
print(f"resistivity: {rho * 1e8:.2f} uohm cm")
print(f"atomic volume: {omega * 1e27:.4f} nm^3")
print(f"effective modulus B: {B / 1e9:.0f} GPa")
print(f"effective diffusivity D: {D * 1e4:.1e} cm^2/s")
print(f"current density: {j / 1e10:.2f} MA/cm^2")
print(f"length of each segment: {L / UM:.0f} um")
print(f"initial tension: {initial / MPA:.0f} MPa")
print(f"nucleation threshold: {threshold / MPA:.0f} MPa")
print("BLECH TEST")
print(f"wind force per atom: {wind_force(j) / const.e * 1e-6:.3e} eV/um")
print(f"stress gradient G: {G * UM / MPA:.3f} MPa/um")
print(f"stress difference G*L: {G * L / MPA:.1f} MPa")
print(f"jL of each segment: {j * L / A_PER_CM:.0f} A/cm")
print(f"critical jL, isolated segment: {blech_critical / A_PER_CM:.0f} A/cm")
print(f"critical jL, each of the pair: {blech_critical / 2 / A_PER_CM:.0f} A/cm")
print(f"jL / critical jL (isolated): {j * L / blech_critical:.3f}")
print("STEADY TENSION, HOPPING MODEL (first end, joint, last end)")
for name, s in steady.items():
    print(f"{name}: {s[0]/MPA:.1f}, {s[1]/MPA:.1f}, {s[3]/MPA:.1f} MPa")
print(f"sealed joint, ends of a segment: {sealed[0]/MPA:.1f}, "
      f"{sealed[1]/MPA:.1f} MPa")
print("CATHODE TENSION IN TIME (isolated, pair)")
for y, a, b in zip(years, lone_history, pair_history):
    print(f"{y:.2f} years: {a / MPA:.1f}, {b / MPA:.1f} MPa")
print(f"stress diffusivity kappa: {kappa * 1e4:.3e} cm^2/s")
print(f"time (2L)^2/kappa: {pair_time / YEAR:.2f} years")
print(f"nucleation time, hopping model: {t_hopping / YEAR:.3f} years")
print(f"nucleation time, series: {t_series / YEAR:.3f} years")
print("NEGLECTED EFFECTS")
print(f"diffusivity factor at peak tension: {feedback_factor:.2f}")
print(f"nucleation time with that effect: {t_feedback / YEAR:.3f} years")
print(f"peak tension with that effect: {feedback_end[0] / MPA:.1f} MPa")
print(f"line thickness: {line_thickness / UM:.1f} um")
print(f"oxide thickness: {oxide_thickness / UM:.1f} um")
print(f"oxide heat conductivity: {oxide_conductivity:.1f} W/(m K)")
print(f"Joule heating: {heating:.2f} K")
print(f"expansion mismatch: {expansion_mismatch * 1e6:.0f} ppm/K")
print(f"thermal stress slope: {thermal_slope / MPA:.2f} MPa/K")
print(f"added tension at {cold_temperature:.0f} K: "
      f"{cooling_tension / MPA:.1f} MPa")
print(f"isolated peak at {cold_temperature:.0f} K: "
      f"{(sealed.max() + cooling_tension) / MPA:.1f} MPa")
print(f"without cooling, verdict holds for Z between: {Z_low:.2f} and {Z_high:.2f}")
print(f"saturated void length (small-strain estimate): {void_length / UM:.2f} um")
print(f"far-end stress with that void: {void_far_end / MPA:.0f} MPa")
print("done: every assertion held")
```

Output:

```
INPUTS (rough typical values, passivated Al line)
temperature: 373 K
effective charge number Z: 4.0
resistivity: 3.50 uohm cm
atomic volume: 0.0166 nm^3
effective modulus B: 20 GPa
effective diffusivity D: 1.0e-14 cm^2/s
current density: 0.50 MA/cm^2
length of each segment: 50 um
initial tension: 100 MPa
nucleation threshold: 400 MPa
BLECH TEST
wind force per atom: 7.000e-04 eV/um
stress gradient G: 6.756 MPa/um
stress difference G*L: 337.8 MPa
jL of each segment: 2500 A/cm
critical jL, isolated segment: 4440 A/cm
critical jL, each of the pair: 2220 A/cm
jL / critical jL (isolated): 0.563
STEADY TENSION, HOPPING MODEL (first end, joint, last end)
aiding: 437.8, 100.0, -237.8 MPa
opposed: 268.9, -68.9, 268.9 MPa
idle downstream: 353.4, 15.5, 15.5 MPa
idle upstream: 184.5, 184.5, -153.4 MPa
unequal: 387.1, 49.3, -85.8 MPa
sealed joint, ends of a segment: 268.9, -68.9 MPa
CATHODE TENSION IN TIME (isolated, pair)
0.05 years: 176.9, 176.9 MPa
0.20 years: 241.4, 253.7 MPa
0.50 years: 266.4, 337.5 MPa
1.00 years: 268.9, 401.0 MPa
2.00 years: 268.9, 432.9 MPa
5.00 years: 268.9, 437.8 MPa
stress diffusivity kappa: 6.447e-13 cm^2/s
time (2L)^2/kappa: 4.92 years
nucleation time, hopping model: 0.986 years
nucleation time, series: 0.986 years
NEGLECTED EFFECTS
diffusivity factor at peak tension: 2.97
nucleation time with that effect: 0.928 years
peak tension with that effect: 437.8 MPa
line thickness: 0.5 um
oxide thickness: 1.0 um
oxide heat conductivity: 1.3 W/(m K)
Joule heating: 0.34 K
expansion mismatch: 20 ppm/K
thermal stress slope: 1.20 MPa/K
added tension at 300 K: 87.6 MPa
isolated peak at 300 K: 356.5 MPa
without cooling, verdict holds for Z between: 3.55 and 7.10
saturated void length (small-strain estimate): 2.19 um
far-end stress with that void: -676 MPa
done: every assertion held
```
